# Imaginary frequencies needed for the hydrogen-pair C6 coefficient: test program

```python
"""
Result under test: for two ground-state hydrogen atoms
    C6 = (3/pi) * integral_0^inf alpha(iu)^2 du = 6.499 hartree bohr^6,
and a Gauss-Legendre rule in x, with u = u0 (1+x)/(1-x), reaches four
digits with a small number n of imaginary frequencies that depends on u0.

Symbols (Hartree atomic units):
  u      imaginary frequency;  u0  scale of the map;  n  number of nodes
  alpha  dipole polarizability of one atom
  W      radial p-wave Hamiltonian minus the ground-state energy
  D, O   matrices of W and of the overlap in normalized Sturmian functions
  w, p   pseudostate excitation energies and strengths, where
         alpha(iu) = sum w p / (w^2 + u^2)
  rho    parameter of the ellipse (foci -1, +1) through a mapped pole
"""
from fractions import Fraction
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import quad
from scipy.linalg import eigh, solve_banded

N_BASIS = 40
N_MAX = 60
U0_MAIN = 0.5
LOW, HIGH = 6.4985, 6.4995      # values that round to 6.499


def sturmian_matrices(size):
    k = np.arange(size)
    off = -0.5 * np.sqrt((k[:-1] + 1.0) * (k[:-1] + 4.0))
    overlap = np.diag(k + 2.0) + np.diag(off, 1) + np.diag(off, -1)
    return np.diag(k + 1.0), overlap


def pseudostates(size):
    D, O = sturmian_matrices(size)
    w, c = eigh(D, O)
    return w, (c.T @ O[:, 0]) ** 2


# Sum of squared elements of the dipole tensor, from derivatives of 1/R
X, Y, Z = sp.symbols("X Y Z", real=True)
tensor = sp.hessian(1 / sp.sqrt(X**2 + Y**2 + Z**2), (X, Y, Z))
tensor = tensor.subs({X: 0, Y: 0, Z: 1})
tensor_sum = float(sum(t**2 for t in tensor))
assert abs(tensor_sum - 6) < 1e-12


def c6_double_sum(size):
    # p = 2 |z|^2, hence the division by 4
    w, p = pseudostates(size)
    return tensor_sum / 4 * np.sum(np.outer(p, p) / (w[:, None] + w))


w_h, p_h = pseudostates(N_BASIS)


def alpha(u):
    u = np.atleast_1d(u)
    return np.sum(w_h * p_h / (w_h**2 + u[:, None] ** 2), axis=1)


def alpha_grid(u):
    """Finite differences for (W + iu) f = g, extrapolated in the step."""
    values = []
    for h in (0.02, 0.01):
        r = h * np.arange(1, int(round(40 / h)))
        g = 2 * r**2 * np.exp(-r)
        bands = np.zeros((3, r.size), dtype=complex)
        bands[0, 1:] = bands[2, :-1] = -0.5 / h**2
        bands[1] = 1 / h**2 + 1 / r**2 - 1 / r + 0.5 + 1j * u
        f = solve_banded((1, 1), bands, g.astype(complex))
        values.append(2 / 3 * h * np.dot(g, f).real)
    return (4 * values[1] - values[0]) / 3


# Polarizability: Sturmian basis against the radial grid
for u_test in (0.0, 0.2, 0.5, 2.0):
    assert abs(alpha(u_test)[0] / alpha_grid(u_test) - 1) < 1e-5
assert abs(alpha(0.0)[0] - 4.5) < 1e-10
assert abs(np.sum(w_h * p_h) - 1) < 1e-10     # oscillator-strength sum

# C6: basis convergence, and double sum against adaptive quadrature
c6_ref = c6_double_sum(N_BASIS)
c6_by_size = [c6_double_sum(m) for m in range(1, 21)]
assert np.all(np.diff(c6_by_size) > -1e-11)
assert abs(c6_by_size[-1] - c6_ref) < 1e-7
D_full, O_full = sturmian_matrices(N_BASIS)


def alpha_linear_solve(u):
    b = O_full[:, 0]
    return np.dot(b, np.linalg.solve(D_full + 1j * u * O_full, b)).real


c6_adaptive = 3 / np.pi * sum(
    quad(lambda u: alpha_linear_solve(u) ** 2, lo, hi,
         epsabs=1e-10, epsrel=1e-10)[0] for lo, hi in ((0, 1), (1, np.inf)))
assert abs(c6_adaptive - c6_ref) < 1e-7
assert LOW <= c6_ref < HIGH

# Mapped Gauss-Legendre rule
RULES = {n: np.polynomial.legendre.leggauss(n) for n in range(1, N_MAX + 1)}


def mapped_rule(n, u0):
    x, g = RULES[n]
    return u0 * (1 + x) / (1 - x), 2 * u0 * g / (1 - x) ** 2


def c6_rule(n, u0, polarizability=alpha):
    u, weight = mapped_rule(n, u0)
    return 3 / np.pi * np.sum(weight * polarizability(u) ** 2)


def counts(u0):
    """First n that rounds to 6.499, and n from which all do up to N_MAX."""
    good = [LOW <= c6_rule(n, u0) < HIGH for n in range(1, N_MAX + 1)]
    assert good[-1]
    bad = [i + 1 for i, ok in enumerate(good) if not ok]
    return good.index(True) + 1, (max(bad) if bad else 0) + 1


first_main, n_main = counts(U0_MAIN)

# The same finite rules with polarizabilities from the radial grid
for n in (max(1, n_main - 1), n_main):
    by_grid = c6_rule(n, U0_MAIN,
                      lambda us: np.array([alpha_grid(u) for u in us]))
    assert abs(by_grid - c6_rule(n, U0_MAIN)) < 2e-5


# One-pole model: alpha = w^2/(w^2+u^2), integral of alpha^2 = pi w/4
def one_pole_error(n, w, u0):
    u, weight = mapped_rule(n, u0)
    total = np.sum(weight * (w**2 / (w**2 + u**2)) ** 2)
    return total / (np.pi * w / 4) - 1


def arctan_convergent(n):
    """n-th convergent of 1/(1 + 1/(3 + 4/(5 + 9/(7 + ...))))."""
    tail = Fraction(2 * n - 1)
    for k in range(n - 1, 0, -1):
        tail = (2 * k - 1) + Fraction(k * k) / tail
    return 1 / tail


pole_errors = [one_pole_error(n, 1.0, 1.0) for n in range(1, 13)]
for n, err in enumerate(pole_errors, start=1):
    assert abs(float(arctan_convergent(n)) / (np.pi / 4) - 1 - err) < 1e-12
    assert err * (-1) ** (n + 1) > 0
shrink = -pole_errors[8] / pole_errors[9]
assert abs(shrink / (1 + np.sqrt(2)) ** 2 - 1) < 0.03
n_pole = next(n for n, e in enumerate(pole_errors, start=1)
              if LOW <= c6_ref * (1 + e) < HIGH)


def rho_ellipse(w, u0):
    half = (u0 + w) / np.hypot(u0, w)
    return half + np.sqrt(max(half**2 - 1, 0.0))


# Error decay for a badly matched pole; windows reduce the effect of
# the oscillation but don't remove it, and the tolerance allows for the rest
# and for the power of n that multiplies rho^(-2n)
early = max(abs(one_pole_error(n, 10.0, 1.0)) for n in range(10, 15))
late = max(abs(one_pole_error(n, 10.0, 1.0)) for n in range(26, 31))
rate_seen = np.log(early / late) / 16
rate_predicted = 2 * np.log(rho_ellipse(10.0, 1.0))
assert abs(rate_seen / rate_predicted - 1) < 0.2

# Fine scan of the map scale
scan = np.round(np.arange(0.10, 2.001, 0.01), 2)
needed = np.array([counts(s)[1] for s in scan])
best = needed.min()
best_scales = scan[needed == best]

# Printed results
hartree_ev = constants.physical_constants["Hartree energy in eV"][0]
bohr_ang = constants.physical_constants["Bohr radius"][0] * 1e10
print(f"Sturmian functions in reference: {N_BASIS}")
print(f"alpha(0) = {alpha(0.0)[0]:.6f} au")
print(f"C6 double sum = {c6_ref:.8f} au")
print(f"C6 adaptive quadrature = {c6_adaptive:.8f} au")
print(f"C6 = {c6_ref * hartree_ev * bohr_ang**6:.4f} eV Angstrom^6")
for size in (1, 2, 3, 4, 5, 10):
    print(f"basis size {size}: C6 = {c6_by_size[size - 1]:.7f} au")
print(f"Main map scale u0 = {U0_MAIN} au; errors are rule minus reference")
for n in range(1, 11):
    value = c6_rule(n, U0_MAIN)
    print(f"n={n}: C6={value:.6f} au, error={value - c6_ref:+.2e} au, "
          f"one-pole relative error={pole_errors[n - 1]:+.2e}")
print(f"one-pole error shrink factor, n=9 to 10: {shrink:.3f}")
print(f"one-pole prediction of required n: {n_pole}")
print(f"u0={U0_MAIN} au: first hit n={first_main}, required n={n_main}")
print(f"Rule with n={n_main}: u, weight, alpha(iu), part of C6 (all au)")
u_nodes, weights = mapped_rule(n_main, U0_MAIN)
for u, weight, a in zip(u_nodes, weights, alpha(u_nodes)):
    print(f"  {u:.6f} {weight:.6f} {a:.6f} {3 / np.pi * weight * a**2:.6f}")
for s in (0.1, 0.2, 0.3, 0.4, 0.7, 1.0, 2.0):
    first, need = counts(s)
    print(f"u0={s} au: first hit n={first}, required n={need}")
print(f"scan u0 = {scan[0]} to {scan[-1]} au, step 0.01 au")
print(f"smallest required n in scan: {best}, at {best_scales.size} scales "
      f"between u0={best_scales[0]} and {best_scales[-1]} au")
print(f"pole w=10 u0: rho={rho_ellipse(10.0, 1.0):.4f}, decay per node "
      f"predicted {rate_predicted:.3f}, seen {rate_seen:.3f} (natural log)")
print("all assertions hold")
```

Running it gives:

```
Sturmian functions in reference: 40
alpha(0) = 4.500000 au
C6 double sum = 6.49902671 au
C6 adaptive quadrature = 6.49902671 au
C6 = 3.8833 eV Angstrom^6
basis size 1: C6 = 6.0000000 au
basis size 2: C6 = 6.4821429 au
basis size 3: C6 = 6.4984440 au
basis size 4: C6 = 6.4990026 au
basis size 5: C6 = 6.4990254 au
basis size 10: C6 = 6.4990267 au
Main map scale u0 = 0.5 au; errors are rule minus reference
n=1: C6=6.933754 au, error=+4.35e-01 au, one-pole relative error=+2.73e-01
n=2: C6=6.712115 au, error=+2.13e-01 au, one-pole relative error=-4.51e-02
n=3: C6=6.376811 au, error=-1.22e-01 au, one-pole relative error=+7.98e-03
n=4: C6=6.534609 au, error=+3.56e-02 au, one-pole relative error=-1.38e-03
n=5: C6=6.491096 au, error=-7.93e-03 au, one-pole relative error=+2.39e-04
n=6: C6=6.500463 au, error=+1.44e-03 au, one-pole relative error=-4.11e-05
n=7: C6=6.498822 au, error=-2.05e-04 au, one-pole relative error=+7.08e-06
n=8: C6=6.499045 au, error=+1.84e-05 au, one-pole relative error=-1.22e-06
n=9: C6=6.499028 au, error=+1.06e-06 au, one-pole relative error=+2.10e-07
n=10: C6=6.499026 au, error=-1.01e-06 au, one-pole relative error=-3.60e-08
one-pole error shrink factor, n=9 to 10: 5.818
one-pole prediction of required n: 6
u0=0.5 au: first hit n=7, required n=7
Rule with n=7: u, weight, alpha(iu), part of C6 (all au)
  0.013055 0.034084 4.495474 0.657764
  0.074207 0.092223 4.358647 1.673066
  0.211316 0.193195 3.577104 2.360640
  0.500000 0.417959 1.905388 1.449013
  1.183063 1.081610 0.565039 0.329761
  3.368939 4.186822 0.084021 0.028225
  19.149420 49.994107 0.002720 0.000353
u0=0.1 au: first hit n=7, required n=9
u0=0.2 au: first hit n=6, required n=6
u0=0.3 au: first hit n=7, required n=7
u0=0.4 au: first hit n=6, required n=6
u0=0.7 au: first hit n=7, required n=7
u0=1.0 au: first hit n=8, required n=8
u0=2.0 au: first hit n=10, required n=10
scan u0 = 0.1 to 2.0 au, step 0.01 au
smallest required n in scan: 5, at 1 scales between u0=0.41 and 0.41 au
pole w=10 u0: rho=1.5395, decay per node predicted 0.863, seen 0.779 (natural log)
all assertions hold
```
